# The Octupole of a Neutral Tetrahedral MX4 Precursor in a Point-Charge Model

## Symmetry and dimensions

Consider a metal atom M at the origin with four equal ligands X at the corners of a regular tetrahedron. The model replaces each ligand by a point charge $-q$ at distance $d$ from the metal, and the metal by $+4q$, with $q>0$. A moment built from $l$ powers of position must have the form of a pure number times $qd^l$, since $q$ and $d$ are the model's two parameters. Symmetry decides which of these numbers can differ from zero.

Choose axes so that the ligand directions are

$$
\mathbf u_i=\frac{1}{\sqrt3}(s_x,s_y,s_z),\qquad
(s_x,s_y,s_z)=(1,1,1),\,(1,-1,-1),\,(-1,1,-1),\,(-1,-1,1). \tag{1}
$$

A half turn about $z$ sends $(x,y,z)$ to $(-x,-y,z)$ and exchanges ligands in pairs. Half turns about $x$ and $y$ do the same. The moment $\sum_a q_a x_a^{j}y_a^{k}z_a^{m}$, where $a$ labels the charges and $j,k,m$ are the powers, can survive these turns only if $j+k$, $k+m$ and $j+m$ are all even, so the three powers must share one parity.

- First order: one power is odd and two are even. The dipole vanishes.
- Second order: $x^2$, $y^2$ and $z^2$ survive. A third of a turn about $(1,1,1)$ permutes the axes, so their moments are equal. This isotropic part has no traceless remainder.
- Third order: the powers must all be odd, which leaves $xyz$.

The first moment that can act outside the molecule is therefore an octupole with one independent component, proportional to $qd^3$. Symmetry permits this component but does not show that it is nonzero. That requires its coefficient.

## The multipole series

Hartree atomic units are used in the derivation, so the Coulomb constant is 1. Let the field point be $r\mathbf n$, with $\mathbf n$ a unit vector and $r>d$. With $c_i=\mathbf n\cdot\mathbf u_i$ and $t=d/r$, the inverse distance to ligand $i$ is

$$
\frac{1}{|r\mathbf n-d\mathbf u_i|}=\frac1r\,(1-2c_it+t^2)^{-1/2}
=\frac1r\sum_{l=0}^{\infty}t^lP_l(c_i). \tag{2}
$$

This defines the Legendre polynomials $P_l$. To obtain those needed here, set $\epsilon=2ct-t^2$ and use

$$
(1-\epsilon)^{-1/2}=1+\tfrac12\epsilon+\tfrac38\epsilon^2+\tfrac5{16}\epsilon^3+\tfrac{35}{128}\epsilon^4+\cdots .
$$

Since $\epsilon^2=4c^2t^2-4ct^3+t^4$, $\epsilon^3=8c^3t^3-12c^2t^4+\cdots$ and $\epsilon^4=16c^4t^4+\cdots$, collecting powers of $t$ gives

$$
P_0=1,\quad P_1=c,\quad P_2=\tfrac12(3c^2-1),\quad
P_3=\tfrac12(5c^3-3c),\quad P_4=\tfrac18(35c^4-30c^2+3). \tag{3}
$$

The four ligands contribute $-4q/r$ at $l=0$, which the metal's $+4q/r$ cancels. What remains is

$$
\phi(r\mathbf n)=-q\sum_{l=1}^{\infty}\frac{d^l}{r^{l+1}}\,S_l(\mathbf n),
\qquad S_l=\sum_{i=1}^4P_l(c_i). \tag{4}
$$

## The angular sums

The signs in (1) satisfy $s_xs_ys_z=1$. Hence the sum of $s_x^{a}s_y^{b}s_z^{c}$ over the ligands is 4 if $a,b,c$ have the same parity, and zero otherwise. Applying this rule to powers of $c_i=(s_xn_x+s_yn_y+s_zn_z)/\sqrt3$ gives

$$
\sum_ic_i=0,\qquad
\sum_ic_i^2=\frac43(n_x^2+n_y^2+n_z^2)=\frac43. \tag{5}
$$

Thus $S_1=0$ and $S_2=\frac12(3\cdot\frac43-4)=0$. In the cube, the surviving product $n_xn_yn_z$ has multinomial coefficient 6 and appears for four ligands:

$$
\sum_ic_i^3=\frac{4\cdot6\,n_xn_yn_z}{3\sqrt3}=\frac{8}{\sqrt3}n_xn_yn_z,
\qquad
S_3=\frac52\cdot\frac8{\sqrt3}n_xn_yn_z=\frac{20}{\sqrt3}n_xn_yn_z. \tag{6}
$$

The linear part of $P_3$ has dropped out by (5). The leading potential is

$$
\boxed{\phi_3(r\mathbf n)=-\frac{20}{\sqrt3}\,\frac{qd^3}{r^4}\,n_xn_yn_z.} \tag{7}
$$

Along a bond, $n_xn_yn_z=1/(3\sqrt3)$ and $S_3=20/9$. The potential is negative there because a negative ligand is nearest. In the opposite direction, through the centre of a face, $S_3=-20/9$ and the potential is positive: the three ligands of that face stand aside from the line of approach. On the planes $x=0$, $y=0$ and $z=0$ the octupole potential vanishes.

## The octupole tensor and the choice of origin

Define the traceless octupole by

$$
\Omega_{ijk}=\frac12\sum_aq_a\left[5x_ix_jx_k-r_a^2(x_i\delta_{jk}+x_j\delta_{ik}+x_k\delta_{ij})\right], \tag{8}
$$

where the coordinates in the bracket are those of charge $a$. For three different indices the delta terms are absent. Each ligand has $xyz=d^3/(3\sqrt3)$, so

$$
\Omega_{xyz}=\frac52(-q)\,4\,\frac{d^3}{3\sqrt3}=-\frac{10}{3\sqrt3}\,qd^3. \tag{9}
$$

If two or three indices agree, use $x^2=y^2=z^2=d^2/3$ for every ligand. The bracket then becomes a constant times a single coordinate, whose sum is zero. The six orderings of $xyz$ are therefore the nonzero components. Contracting (8) with $\mathbf n$ gives $\sum_aq_ar_a^3P_3$, so $\phi_3=\Omega_{ijk}n_in_jn_k/r^4=6\Omega_{xyz}n_xn_yn_z/r^4$, with repeated indices summed. Inserting (9) recovers (7).

The word "traceless" matters for the quadrupole. The raw second moment is

$$
\sum_aq_ax_ix_j=-\frac43qd^2\delta_{ij}, \tag{10}
$$

which is not zero. In the Taylor expansion of the potential it multiplies $\partial_i\partial_j(1/r)$, and its isotropic form turns this into $\nabla^2(1/r)$, which vanishes away from the origin. It thus gives no outside potential.

Now move the origin by $\mathbf s$. For a total charge $Q$, with the dipole and the off-diagonal second moments zero about the metal,

$$
\Omega'_{xyz}=\frac52\sum_aq_a(x-s_x)(y-s_y)(z-s_z)
=\Omega_{xyz}-\frac52Qs_xs_ys_z. \tag{11}
$$

The neutral molecule has $Q=0$, and the component is unchanged. The same holds for the whole tensor: a shift changes $r$ and $\mathbf n$ by relative amounts of order $s/r$, so it alters a leading $r^{-4}$ potential at order $r^{-5}$. For a charged species the octupole has a value only after an origin has been named.

## The next term and a bound on the rest

For the fourth power, the parity rule keeps $n_x^4$ with coefficient 1 and $n_x^2n_y^2$ with coefficient 6, together with their permutations. Let $F=n_x^4+n_y^4+n_z^4$. Squaring $n_x^2+n_y^2+n_z^2=1$ shows that the sum of the three products $n_x^2n_y^2$, $n_y^2n_z^2$ and $n_z^2n_x^2$ is $(1-F)/2$. Therefore

$$
\sum_ic_i^4=\frac{4F+24(1-F)/2}{9}=\frac{12-8F}{9}, \tag{12}
$$

$$
S_4=\frac18\left[\frac{35(12-8F)}9-40+12\right]=\frac73-\frac{35}{9}F. \tag{13}
$$

On a bond or face axis $F=1/3$ and $S_4=28/27$. This term has the same sign in opposite directions, whereas the octupole changes sign. It strengthens the attraction of a positive probe on the bond side and weakens the repulsion on the face side. On the bond axis the ratio of the two terms is

$$
\frac{\phi_4}{\phi_3}=\frac{28/27}{20/9}\frac dr=\frac7{15}\frac dr. \tag{14}
$$

To bound the later terms, write $c=\cos\theta$ and factor the generating function as $(1-te^{i\theta})^{-1/2}(1-te^{-i\theta})^{-1/2}$. Both factors have positive coefficients in powers of $te^{\pm i\theta}$, so $|P_l(\cos\theta)|$ cannot exceed its value at $\theta=0$. There the function is $1/(1-t)$, and $P_l(1)=1$. Thus $|S_l|\leq4$, and

$$
\left|\phi-\phi_3-\phi_4\right|\leq
\frac{4q}{r}\sum_{l=5}^{\infty}\left(\frac dr\right)^l
=\frac{4q}{r}\frac{(d/r)^5}{1-d/r}. \tag{15}
$$

## A numerical case

Take $q=0.40\,e$ and $d=0.23$ nm, rough round values in the regime of a hafnium tetrachloride precursor. A bare charge $+e$ is placed $r=0.60$ nm from the metal. In these units potentials are multiplied by $e^2/4\pi\varepsilon_0=1.440$ eV nm. With $qd^3=0.004867\,e\,\mathrm{nm}^3$, equation (9) gives

$$
\Omega_{xyz}=-0.00937\,e\,\mathrm{nm}^3=-63.2\,e a_0^3.
$$

On the bond axis the octupole energy is

$$
E_3=-1.440\cdot\frac{20}{9}\cdot\frac{0.004867}{0.60^4}\ \mathrm{eV}=-0.120\ \mathrm{eV}.
$$

The direct sum over all five charges gives $-0.149$ eV. The octupole thus supplies 81% of the direct energy. The next term is $-0.0215$ eV and brings the total to $-0.142$ eV. On the face axis the octupole gives $+0.120$ eV and the direct sum $+0.096$ eV; adding the next term to the octupole gives $+0.099$ eV. The bound (15) is 0.052 eV, well above the remainders actually found.

Farther out on the bond axis, the ratio of octupole to direct energy rises to 0.913 at 1.2 nm and 0.978 at 4.8 nm. At the last distance (14) predicts a next term of 2.2% of the octupole, which accounts for the remaining difference. At fixed $q$ and $r$, a 10% longer bond multiplies the octupole energy by $1.1^3=1.331$.

If all orientations are equally likely, $\phi_3$ averages to zero because it is odd in $\mathbf n$. Its mean square requires

$$
\langle n_x^2n_y^2n_z^2\rangle
=\frac18\int_0^1(1-c^2)^2c^2\,dc
=\frac18\left(\frac13-\frac25+\frac17\right)=\frac1{105}, \tag{16}
$$

where $c=n_z$ and $1/8$ is the azimuthal mean of $\sin^2\varphi\cos^2\varphi$. The rms potential is $(20/\sqrt{315})qd^3/r^4$, or 0.061 eV for this probe. At 450 K, $k_BT=0.039$ eV, so the probe would bias the orientations appreciably. The uniform average describes a molecule before such alignment.

## Ligands that carry dipoles

A real ligand's charge cloud need not be centred on its nucleus. Give each ligand a point dipole $p$ directed outward. It is the limit of a charge $-g$ at $d$ and $+g$ at $d+\eta$, with $g\eta=p$ as $\eta\to0$. Its contribution to order $l$ is therefore $p$ times the derivative of $d^l$, and

$$
qd^l\ \longrightarrow\ qd^l-l\,pd^{l-1},\qquad
qd^3\ \longrightarrow\ qd^3\left(1-\frac{3p}{qd}\right). \tag{17}
$$

The sums $S_1$ and $S_2$ still vanish. The octupole remains the first moment that symmetry permits, but its coefficient can change sign.

To estimate $p$, let each ligand have polarizability $\alpha_L$. The metal sits at a point of zero field by symmetry and acquires no dipole. At one ligand the metal produces an outward field $4q/d^2$. Another ligand lies at separation $\mathbf R=d(\mathbf u_1-\mathbf u_j)$. Since $\mathbf u_1\cdot\mathbf u_j=-1/3$, we have $R^2=8d^2/3$ and $R^3=16\sqrt6\,d^3/9$. The outward component of $\mathbf R$ is $4d/3$, so each neighbour's charge contributes

$$
-q\,\frac{4d/3}{16\sqrt6\,d^3/9}=-\frac{\sqrt6}{8}\frac q{d^2}. \tag{18}
$$

The field of a dipole $\mathbf p_j=p\mathbf u_j$ is $[3(\mathbf p_j\cdot\hat{\mathbf R})\hat{\mathbf R}-\mathbf p_j]/R^3$. With $\mathbf u_j\cdot\mathbf R=-4d/3$, its outward component is

$$
\frac p{R^3}\left[3\,\frac{(-4/3)(4/3)}{8/3}+\frac13\right]
=-\frac53\frac p{R^3}=-\frac{5\sqrt6}{32}\frac p{d^3}. \tag{19}
$$

Transverse components cancel among the three neighbours. Summing over them,

$$
p=\alpha_L\left(\frac{Aq}{d^2}-\frac{Bp}{d^3}\right),\qquad
A=4-\frac{3\sqrt6}{8},\quad B=\frac{15\sqrt6}{32}. \tag{20}
$$

With $a=\alpha_L/d^3$, this gives

$$
\frac p{qd}=\frac{Aa}{1+Ba}. \tag{21}
$$

For $a\ll1$ the octupole approaches the fixed-charge result. It vanishes when $3Aa=1+Ba$, that is, at $a=1/(3A-B)$.

A rough ligand polarizability volume of 0.0025 nm³ gives $a=0.2055$ and

$$
\frac p{qd}=\frac{3.081\times0.2055}{1+1.148\times0.2055}=0.512,
\qquad 1-\frac{3p}{qd}=-0.54.
$$

In this estimate the octupole is reversed, and cancellation occurs already at 0.0015 nm³. The estimate treats neighbouring atoms as points and omits the reduction of their fields by overlapping charge clouds, so neither the size nor the sign of the result is reliable for a real molecule. Hartree–Fock calculations for hafnium tetrachloride with 0.23 nm bonds give $\Omega_{xyz}=-57\,e a_0^3$ in the LANL2DZ basis and $-28\,e a_0^3$ in def2-SVP. The large shift shows that the value is not converged, but both results keep the sign of the fixed-charge model. Equation (17) still shows that a list of atomic charges need not determine even the sign of an octupole: an outward ligand dipole larger than $qd/3$ reverses it. One may instead choose an effective $q$ to reproduce the octupole at one geometry, but the $d^3$ law then requires that this effective charge stay fixed as the bond changes.

## Polarization by the probe

The following two estimates return to the fixed-charge octupole. A probe charge $Z$ produces a field of magnitude $\mathcal E=Z/r^2$ at the molecule. By the second-order symmetry argument above, the molecular polarizability is isotropic. An induced dipole $p'$ costs $p'^2/(2\alpha)$ and gains $p'\mathcal E$. Minimizing the sum gives $p'=\alpha\mathcal E$ and

$$
E_{\mathrm{pol}}=-\frac{\alpha Z^2}{2r^4}. \tag{22}
$$

This takes the field as uniform across the molecule, which is rough at 0.60 nm. At large distance the energy has the same $r^{-4}$ dependence as the octupole energy, so moving the probe farther away does not separate them. Reversing the probe charge does: the octupole energy is linear in $Z$, while (22) is quadratic.

For a rough molecular polarizability volume of 0.012 nm³, (22) gives $-0.067$ eV, or 0.555 of the octupole magnitude on the bond axis. It adds to the attraction on the bond side and opposes the repulsion on the face side. The uniform-field value is much too small on the bond side, where one ligand is only 0.37 nm from the probe. Sharing the same molecular polarizability among four coupled point dipoles at the ligands gives $-0.15$ eV there, larger in magnitude than the octupole energy, and $-0.061$ eV on the face side.

## Bending and broken symmetry

Let ligand $i$ tilt by a small vector $\mathbf t_i$ perpendicular to its bond, with the metal held fixed. The dipole becomes $-qd\sum_i\mathbf t_i$. Assign each ligand the energy $k_\theta|\mathbf t_i|^2/2$. Its kinetic energy is $md^2|\dot{\mathbf t}_i|^2/2$, so $k_\theta=m\omega^2d^2$. Classical equipartition gives each of the eight tilt components a variance $k_BT/k_\theta$. In this model they are independent, and

$$
p_{\mathrm{th}}=qd\sqrt{\frac{8k_BT}{k_\theta}}. \tag{23}
$$

Overall rotation does not contribute: for a small rotation vector $\boldsymbol\chi$, $\sum_i\boldsymbol\chi\times\mathbf u_i=0$.

A rough bending wavenumber of 100 cm⁻¹ and a ligand mass of 35.45 u give $k_\theta=6.9$ eV/rad². At 450 K the rms tilt is 4.3° per component, and $p_{\mathrm{th}}=0.0195\,e$ nm. Sampling 200,000 sets of finite tilts gives 0.01947 $e$ nm, against 0.01951 $e$ nm from (23). The bending quantum, 0.012 eV, is below $k_BT=0.039$ eV, which supports the classical estimate. Holding the metal fixed is a further approximation. If the 100 cm⁻¹ belongs to the bend that creates a dipole and the hafnium atom is free to recoil, the inferred $k_\theta$ is smaller by a factor of about 1.4 and $p_{\mathrm{th}}$ is 19% larger.

The component of this dipole along the line to the probe has rms value $p_{\mathrm{th}}/\sqrt3$, giving an energy of 0.045 eV at 0.60 nm. It falls as $r^{-2}$. On the bond axis it equals the octupole magnitude at

$$
r_\times=\left(\frac{20\sqrt3}{9}\frac{qd^3}{p_{\mathrm{th}}}\right)^{1/2}=0.98\ \mathrm{nm}. \tag{24}
$$

Beyond this distance the instantaneous dipole fluctuation is the larger, although its mean is zero. Including the metal's recoil would shorten the distance to 0.90 nm.

Chemical substitution has a lasting effect. If one ligand carries $-(q+\delta)$ and the metal $4q+\delta$, the molecule stays neutral but has a dipole $-\delta d\,\mathbf u_1$. At sufficiently large distance its potential exceeds that of the octupole for any nonzero $\delta$, except in directions perpendicular to $\mathbf u_1$, where the dipole potential vanishes. In those directions the quadrupole that substitution also creates leads at large distance, since its potential falls only as $r^{-3}$.

## Relation to a real precursor

The bond length used here is close to that of the hafnium tetrachloride molecule. The charge is a model choice, since atomic charges depend on how the electron density is divided. The temperature is of the order used to vaporize the solid; a growth surface may be hotter. At 600 K, with the other inputs fixed, (23) would raise the thermal dipole by 15%. At 0.60 nm, ligand polarization is the largest correction estimated here: the point-dipole estimate multiplies the octupole by $-0.54$, a factor that should not be carried over to the real molecule. A surface site is also not a bare charge: nearby countercharges and the solid's dielectric response alter its field, and neither has been sized. The energies above therefore describe the model and are not adsorption energies.

## Computed results

```
ligand charge magnitude q = 0.40 e
bond length d = 0.23 nm
probe distance r = 0.60 nm, probe charge = +1 e
temperature = 450 K, kT = 0.0388 eV
Coulomb constant e^2/(4 pi eps0) = 1.43996 eV nm
q d^3 = 0.004867 e nm^3
raw second moment xx = -0.02821 e nm^2
octupole Omega_xyz = -0.009366 e nm^3
octupole Omega_xyz = -63.21 e a0^3
octupole ratio for 10% longer bond = 1.331
bond approach: direct sum = -0.1486 eV
bond approach: octupole term = -0.1202 eV
bond approach: next term (l=4) = -0.0215 eV
face approach: direct sum = 0.0956 eV
face approach: octupole term = 0.1202 eV
face approach: next term (l=4) = -0.0215 eV
bound on all terms beyond l=4 = 0.0515 eV
octupole/direct on bond axis, r=0.6 nm: 0.8085
octupole/direct on bond axis, r=1.2 nm: 0.9129
octupole/direct on bond axis, r=2.4 nm: 0.9566
octupole/direct on bond axis, r=4.8 nm: 0.9780
rms octupole energy over orientations = 0.0609 eV
ligand polarizability volume = 0.0025 nm^3
field coefficients A = 3.0814, B = 1.1482
alpha_L/d^3 = 0.2055
induced ligand dipole / (q d) = 0.5123
octupole factor with ligand dipoles = -0.5369
ligand polarizability cancelling octupole = 0.00150 nm^3
molecular polarizability volume = 0.0120 nm^3
probe-induced polarization energy = -0.0667 eV
|polarization/octupole| on bond axis = 0.555
bending wavenumber = 100 cm^-1
bending quantum = 0.0124 eV
ligand mass = 35.45 u
tilt stiffness = 6.896 eV/rad^2
rms tilt per component = 4.30 degrees
rms thermal dipole, formula = 0.01951 e nm
rms thermal dipole, sampled = 0.01947 e nm
rms thermal dipole energy at probe = 0.0451 eV
distance where dipole rms equals octupole = 0.980 nm
```
